# Why one percent of deep traps slows ionic diffusion a thousandfold: test program

```python
"""Random-trap model of ion hopping, with equal exit rates in all directions.

Result under test: D = a^2 / mean(1/w), so a fraction c of sites deeper by
Delta slows diffusion by S = 1 - c + c*exp(Delta/kT).
a: site spacing; w: rate from a site to EACH neighbour; w0: ordinary-site rate;
D: long-time diffusion coefficient; kT: thermal energy.
Reduced tests use a = 1 and w0 = 1. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = const.k / const.e
rng = np.random.default_rng(7)

# Inputs
c, depth, T = 0.01, 0.30, 300.0          # fraction, eV, K
a_nm, attempt, barrier = 0.30, 1e13, 0.70  # nm, 1/s, eV
film_nm, charge, eps_r = 10.0, 2, 20.0
read_V, switch_V = 0.2, 1.0
sigma, saddle_shift = 0.05, 0.10         # eV, eV
kT = K_EV * T
a_cm, film_cm = a_nm * 1e-7, film_nm * 1e-7


def slowdown(temp):
    return 1 - c + c * np.exp(depth / (K_EV * temp))


S = slowdown(T)
boltz = np.exp(depth / kT)
trapped = c * boltz / S

# Periodic cubic cell with randomly placed traps
side = 10
n = side**3
grid = np.arange(n).reshape(side, side, side)
is_trap = np.zeros(n, dtype=bool)
is_trap[rng.choice(n, int(round(c * n)), replace=False)] = True


def wave_diffusivity(shift_eV, k=1e-3):
    """Decay rate of a long density wave divided by k^2, from the generator.

    The generator is made Hermitian by a similarity transformation.
    Saddles touching a trap are raised by shift_eV.
    """
    H = np.zeros((n, n), dtype=complex)
    well = np.where(is_trap, depth, 0.0)
    i = grid.ravel()
    for axis in range(3):
        j = np.roll(grid, -1, axis).ravel()
        saddle = np.where(is_trap[i] | is_trap[j], shift_eV, 0.0)
        forward = np.exp(-(well[i] + saddle) / kT)
        backward = np.exp(-(well[j] + saddle) / kT)
        phase = np.exp(1j * k) if axis == 0 else 1.0
        link = np.sqrt(forward * backward) * phase
        H[i, j] += link
        H[j, i] += np.conj(link)
        H[i, i] -= forward
        H[j, j] -= backward
    top = eigh(H, eigvals_only=True, subset_by_index=[n - 1, n - 1])[0]
    return -top / k**2


S_wave = 1 / wave_diffusivity(0.0)
# Finite wavelength and eigenvalue roundoff limit the agreement.
assert abs(S_wave / S - 1) < 2e-3
S_raised = 1 / wave_diffusivity(saddle_shift)
S_lowered = 1 / wave_diffusivity(-saddle_shift)
assert abs(S_raised / S - 1) < 0.1 and abs(S_lowered / S - 1) < 0.1

# Mean square displacement by explicit propagation on a long chain
period, cells = 10, 41
w_cell = np.exp(-rng.uniform(0, 3, period))
w_chain = np.tile(w_cell, cells)
m = period * cells
G = np.zeros((m, m))
for s in range(m):
    for r in (s - 1, s + 1):
        if 0 <= r < m:
            G[r, s] += w_chain[s]
            G[s, s] -= w_chain[s]
starts = np.arange(period) + period * (cells // 2)
sq_dist = (np.arange(m)[:, None] - starts[None, :])**2


def msd(time, weights):
    spread = expm(G * time)[:, starts]
    return np.sum(spread * sq_dist, axis=0) @ (weights / weights.sum())


for time in (0.5, 5.0, 20.0):
    expected = 2 * time / np.mean(1 / w_cell)
    assert abs(msd(time, 1 / w_cell) / expected - 1) < 1e-8
early = msd(1e-3, np.ones(period)) / 2e-3
assert abs(early / np.mean(w_cell) - 1) < 0.01

# Drift: solve the stationary state of a biased two-dimensional torus
q = 6
w2 = np.exp(-rng.uniform(0, 3, q * q))
g2 = np.arange(q * q).reshape(q, q)
bias = 0.8
B = np.zeros((q * q, q * q))
for axis, step, factor in ((0, -1, np.exp(bias)), (0, 1, np.exp(-bias)),
                           (1, -1, 1.0), (1, 1, 1.0)):
    src, dst = g2.ravel(), np.roll(g2, step, axis).ravel()
    B[dst, src] += w2 * factor
    B[src, src] -= w2 * factor
B[-1, :] = 1.0
rhs = np.zeros(q * q)
rhs[-1] = 1.0
P = np.linalg.solve(B, rhs)
v_solved = np.sum(P * w2) * (np.exp(bias) - np.exp(-bias))
assert abs(v_solved * np.mean(1 / w2) / (2 * np.sinh(bias)) - 1) < 1e-9


# Activation energy by finite differences of ln D
def log_D(temp):
    return -barrier / (K_EV * temp) - np.log(slowdown(temp))


dT = 0.01
inv_step = 1 / (K_EV * (T + dT)) - 1 / (K_EV * (T - dT))
E_act_fd = -(log_D(T + dT) - log_D(T - dT)) / inv_step
E_act = barrier + trapped * depth
assert abs(E_act_fd - E_act) < 1e-6

# Gaussian spread of trap depths
spread_factor = np.exp(sigma**2 / (2 * kT**2))
centre = sigma / kT
integral = quad(lambda z: np.exp(centre * z - z * z / 2) / np.sqrt(2 * np.pi),
                centre - 12, centre + 12)[0]
assert abs(integral / spread_factor - 1) < 1e-8
S_spread = 1 - c + c * boltz * spread_factor


# Trap filling: at most one ion per site
def occupancies(x):
    def trap_occ(free):
        return boltz * free / (1 - free + boltz * free)
    free = brentq(lambda f: (1 - c) * f + c * trap_occ(f) - x, 0, 0.999,
                  xtol=1e-20, rtol=1e-12)
    return free, trap_occ(free)


def log_choose(total, chosen):
    return (gammaln(total + 1) - gammaln(chosen + 1)
            - gammaln(total - chosen + 1))


filling = []
for density in (1e17, 1e21):             # ions per cm^3
    x = density * a_cm**3
    free, full = occupancies(x)
    sites = 10**8
    n_trap = int(round(c * sites))
    n_free = sites - n_trap
    ions = int(round(x * sites))
    in_traps = np.arange(0, min(ions, n_trap) + 1, dtype=float)
    logw = (log_choose(n_trap, in_traps) + log_choose(n_free, ions - in_traps)
            + in_traps * depth / kT)
    weight = np.exp(logw - logw.max())
    weight /= weight.sum()
    free_count = weight @ (ions - in_traps) / n_free
    full_count = weight @ in_traps / n_trap
    assert abs(free_count / free - 1) < 1e-3
    assert abs(full_count / full - 1) < 1e-3
    gap_m = (density * 1e6)**(-1 / 3)
    coulomb = charge**2 * const.e / (4 * np.pi * const.epsilon_0 * eps_r * gap_m)
    filling.append((density, x, free, full, x / free, coulomb))

# First capture of an ion placed at random on an ordinary site
A = 6 * np.eye(n)
for axis in range(3):
    for step in (-1, 1):
        A[grid.ravel(), np.roll(grid, step, axis).ravel()] -= 1
ordinary = ~is_trap
capture_reduced = np.linalg.solve(A[np.ix_(ordinary, ordinary)],
                                  np.ones(ordinary.sum())).mean()

# Squared displacement at capture equals 2*D0*(mean time): chain with two sinks
inner = 12
C = 2 * np.eye(inner) - np.eye(inner, k=1) - np.eye(inner, k=-1)
mean_time = np.linalg.solve(C, np.ones(inner))
hit_right = np.linalg.solve(C, np.eye(inner)[-1])
pos = np.arange(1, inner + 1)
sq_at_hit = hit_right * (inner + 1 - pos)**2 + (1 - hit_right) * pos**2
assert np.allclose(sq_at_hit, 2 * mean_time, rtol=1e-9)

# Device numbers
w0 = attempt * np.exp(-barrier / kT)
D0 = a_cm**2 * w0
D = D0 / S
t_capture = capture_reduced / w0
x_capture_nm = np.sqrt(2 * D0 * t_capture) * 1e7
h_read = charge * read_V * a_nm / film_nm / (2 * kT)
h_switch = charge * switch_V * a_nm / film_nm / (2 * kT)
v0 = 2 * a_nm * w0 * np.sinh(h_read)
wigner = 1 + (const.h * attempt / (const.k * T))**2 / 24

print(f"trap fraction c = {c:.2f}; extra depth = {depth:.2f} eV; T = {T:.0f} K")
print(f"thermal energy kT = {kT:.6f} eV; depth/kT = {depth/kT:.4f}")
print(f"exp(depth/kT) = {boltz:.5g}; trap term c*exp = {c*boltz:.2f}")
print(f"slowdown S = {S:.1f}")
print(f"slowdown from diagonalized 1000-site cell = {S_wave:.1f}")
print(f"slowdown if rates were averaged (wrong) = {1/(1-c+c/boltz):.4f}")
print(f"share of time spent in traps = {trapped:.5f}")
print(f"activation energy: no traps {barrier:.2f} eV, traps {E_act:.4f} eV")
print(f"spacing = {a_nm:.2f} nm; attempt rate = {attempt:.1e} 1/s")
print(f"film = {film_nm:.0f} nm; ion charge = {charge} e; eps_r = {eps_r:.0f}")
print(f"rate per neighbour: ordinary {w0:.3g} 1/s, trap {w0/boltz:.3g} 1/s")
print(f"mean stay: ordinary {1/(6*w0):.3g} s, trap {boltz/(6*w0):.4g} s")
print(f"D without traps = {D0:.3g} cm2/s; with traps = {D:.3g} cm2/s")
print(f"diffusion time L^2/(2D): no traps {film_cm**2/(2*D0):.3g} s, "
      f"traps {film_cm**2/(2*D):.3g} s = {film_cm**2/(2*D)/3600:.2f} h")
print(f"read: {read_V:.1f} V, field {read_V/film_cm/1e6:.2f} MV/cm, "
      f"h = {h_read:.4f}, sinh(h)/h = {np.sinh(h_read)/h_read:.4f}")
print(f"drift speed at read: no traps {v0:.3g} nm/s, traps {v0/S:.3g} nm/s")
print(f"mean drift time at read: no traps {film_nm/v0:.3g} s, "
      f"traps {film_nm*S/v0:.3g} s")
print(f"switching: {switch_V:.1f} V, field {switch_V/film_cm/1e6:.2f} MV/cm, "
      f"h = {h_switch:.3f}, sinh(h)/h = {np.sinh(h_switch)/h_switch:.3f}")
for temp in (358.0, 600.0):
    print(f"slowdown at {temp:.0f} K = {slowdown(temp):.2f}")
print(f"depth spread {sigma:.2f} eV: trap-term factor {spread_factor:.2f}, "
      f"slowdown {S_spread:.0f}")
print(f"saddles near traps raised {saddle_shift:.2f} eV: S = {S_raised:.1f}")
print(f"in this cell, saddles near traps lowered {saddle_shift:.2f} eV: S = {S_lowered:.1f}")
print(f"trap density = {c/a_cm**3:.3g} per cm3")
for density, x, free, full, estimate, coulomb in filling:
    print(f"ion density {density:.0e} per cm3: ions per site {x:.3g}")
    print(f"  occupancy: ordinary {free:.3g}, trap {full:.4g}")
    print(f"  conduction slowing estimate x/theta0 = {estimate:.4g}")
    print(f"  Coulomb energy at mean spacing = {coulomb:.3g} eV")
print(f"mean time to first capture in this cell, no field = {t_capture:.3g} s "
      f"({capture_reduced:.1f} / w0)")
print(f"rms displacement along one axis at capture in this cell, no field = {x_capture_nm:.2f} nm")
print(f"Wigner tunnelling factor, common to all sites = {wigner:.3f}")
print("done: every assertion held")
```

Printed output:

```
trap fraction c = 0.01; extra depth = 0.30 eV; T = 300 K
thermal energy kT = 0.025852 eV; depth/kT = 11.6045
exp(depth/kT) = 1.0959e+05; trap term c*exp = 1095.92
slowdown S = 1096.9
slowdown from diagonalized 1000-site cell = 1096.9
slowdown if rates were averaged (wrong) = 1.0101
share of time spent in traps = 0.99910
activation energy: no traps 0.70 eV, traps 0.9997 eV
spacing = 0.30 nm; attempt rate = 1.0e+13 1/s
film = 10 nm; ion charge = 2 e; eps_r = 20
rate per neighbour: ordinary 17.4 1/s, trap 0.000159 1/s
mean stay: ordinary 0.00958 s, trap 1050 s
D without traps = 1.57e-14 cm2/s; with traps = 1.43e-17 cm2/s
diffusion time L^2/(2D): no traps 31.9 s, traps 3.5e+04 s = 9.73 h
read: 0.2 V, field 0.20 MV/cm, h = 0.2321, sinh(h)/h = 1.0090
drift speed at read: no traps 2.44 nm/s, traps 0.00223 nm/s
mean drift time at read: no traps 4.09 s, traps 4.49e+03 s
switching: 1.0 V, field 1.00 MV/cm, h = 1.160, sinh(h)/h = 1.240
slowdown at 358 K = 168.21
slowdown at 600 K = 4.30
depth spread 0.05 eV: trap-term factor 6.49, slowdown 7114
saddles near traps raised 0.10 eV: S = 1125.4
in this cell, saddles near traps lowered 0.10 eV: S = 1008.0
trap density = 3.7e+20 per cm3
ion density 1e+17 per cm3: ions per site 2.7e-06
  occupancy: ordinary 2.46e-09, trap 0.0002698
  conduction slowing estimate x/theta0 = 1097
  Coulomb energy at mean spacing = 0.0134 eV
ion density 1e+21 per cm3: ions per site 0.027
  occupancy: ordinary 0.0172, trap 0.9995
  conduction slowing estimate x/theta0 = 1.572
  Coulomb energy at mean spacing = 0.288 eV
mean time to first capture in this cell, no field = 1.24 s (21.7 / w0)
rms displacement along one axis at capture in this cell, no field = 1.97 nm
Wigner tunnelling factor, common to all sites = 1.107
done: every assertion held
```
